# Which tie lines can join a metal dioxide to silicon?

## Problem

A film of a metal dioxide $\mathrm{MO_2}$ lies on silicon. The elements M, Si and O can form six phases: the elements themselves (oxygen as $\mathrm{O_2}$ gas) and the compounds $\mathrm{MO_2}$, $\mathrm{SiO_2}$ and $\mathrm{MSi_2}$. Each has a fixed composition. Temperature and pressure are fixed, and surface energies are left out.

Take the free energies of the elements as zero. Forming one formula unit of $\mathrm{MO_2}$, $\mathrm{SiO_2}$ or $\mathrm{MSi_2}$ from the elements releases the free energy $a$, $b$ or $c$ respectively, so that

$$
G(\mathrm{MO_2})=-a,\qquad G(\mathrm{SiO_2})=-b,\qquad G(\mathrm{MSi_2})=-c,
$$

with $a,b,c>0$.

Compositions are drawn as points in a triangle with the elements at its corners. A tie line joins two phases that coexist in equilibrium and runs through the interior of the triangle. Segments along the sides are not counted. A diagram is nondegenerate if no more than three phases coexist.

1. Find every possible nondegenerate set of tie lines.
2. Which sets contain the line $\mathrm{MO_2}$–Si, and what must $a$, $b$ and $c$ satisfy for it to appear?
3. Decide whether the line appears for two films with these rough, rounded parameters:

| Regime | $a$ (eV) | $b$ (eV) | $c$ (eV) |
|---|---:|---:|---:|
| Hafnium dioxide | 11.5 | 9.0 | 2.0 |
| Titanium dioxide | 9.5 | 9.0 | 1.5 |

## A tempting solution

Silicon and the metal compete for oxygen. The competition is described by

$$
\mathrm{MO_2+Si\longrightarrow M+SiO_2},
$$

whose free-energy change is products minus reactants:

$$
\Delta G_{\rm metal}=(0-b)-(-a+0)=a-b .
$$

If $a>b$, the metal keeps its oxygen, and $\mathrm{MO_2}$ coexists with silicon. If $a<b$, silicon takes the oxygen, and M coexists with $\mathrm{SiO_2}$. There would then be two kinds of diagram. The two films give $11.5-9.0=2.5$ eV and $9.5-9.0=0.5$ eV, so both would be stable on silicon.

## Where it fails

The reaction energy is correct, but the conclusion drawn from it is too strong. A positive $\Delta G_{\rm metal}$ shows that $\mathrm{MO_2}$ and Si do not lower their free energy by becoming M and $\mathrm{SiO_2}$. It does not exclude other products.

The metal released by the reaction can combine with more silicon. This opens the route

$$
\mathrm{MO_2+3Si\longrightarrow MSi_2+SiO_2}.
$$

For the titanium dioxide regime its free-energy change is

$$
\Delta G=(-1.5-9.0)-(-9.5)=-1.0\ \mathrm{eV}.
$$

The reaction is downhill although the metal test gave $+0.5$ eV. Neither of the two lines considered in the tempting solution is then a tie line. A complete answer must compare all the possible lines.

## Right solution

### Why the diagram consists of triangles

Plot the free energy per atom above the composition triangle. Mixing two phases gives a point on the straight line between them, since composition and free energy both add in proportion to the amounts. The lowest surface reached by mixing is therefore made of flat facets, with the coexisting phases at their corners.

All six phases appear on this surface. An element has no substitute at its own corner. A compound on a side can be replaced only by phases on that side, because any other phase would bring in a third element. Here the only such replacement is the pair of elements at the ends of the side, and their mixture has a higher free energy because $a$, $b$ and $c$ are positive.

No facet can contain two elements. If it did, their mixture at the composition of the compound between them would be an equilibrium state, although forming the compound releases energy. A facet therefore has at most four corners: one element and the three compounds. In a nondegenerate diagram this four-phase case is excluded, and every facet is a triangle.

Let there be $T$ triangles. Their angles add up to $\pi T$. Grouped by phase, the same angles give $\pi$ in total at the three corners of the diagram and $\pi$ at each of the three compounds, which lie on straight sides. Hence

$$
\pi T=\pi+3\pi,\qquad T=4 .
$$

Now count triangle edges. Each of the $L$ tie lines belongs to two triangles. Each of the six segments on the outer boundary belongs to one. Therefore

$$
3T=2L+6,\qquad L=\frac{12-6}{2}=3 .
$$

Every nondegenerate diagram has four three-phase triangles and three tie lines.

### Choosing the three lines

Six phases form 15 pairs. Each side of the diagram contains three phases and thus three pairs, so 9 pairs lie along the sides. The other six can be tie lines:

- long lines, from an element to the opposite compound: M–$\mathrm{SiO_2}$, Si–$\mathrm{MO_2}$ and $\mathrm{O_2}$–$\mathrm{MSi_2}$;
- short lines, between compounds: $\mathrm{MO_2}$–$\mathrm{SiO_2}$, $\mathrm{SiO_2}$–$\mathrm{MSi_2}$ and $\mathrm{MO_2}$–$\mathrm{MSi_2}$.

Two tie lines cannot cross. At the crossing, two different pairs of phases would both give the lowest free energy, and four phases could coexist.

The line Si–$\mathrm{MO_2}$ cuts the triangle in two. M and $\mathrm{MSi_2}$ lie on one side of the cut, while $\mathrm{O_2}$ and $\mathrm{SiO_2}$ lie on the other. The cut is therefore crossed by both other long lines and by the short line $\mathrm{SiO_2}$–$\mathrm{MSi_2}$. The remaining two short lines end at $\mathrm{MO_2}$ and do not cross it. The same reasoning applies to the other long lines: M–$\mathrm{SiO_2}$ crosses $\mathrm{MO_2}$–$\mathrm{MSi_2}$, and $\mathrm{O_2}$–$\mathrm{MSi_2}$ crosses $\mathrm{MO_2}$–$\mathrm{SiO_2}$. The short lines meet one another only at their ends.

A diagram can thus contain at most one long line. With none, its three lines must be the three short ones. With one, the other two must be the short lines that it does not cross. This leaves four sets:

| Set | Tie lines |
|---|---|
| I | Si–$\mathrm{MO_2}$, $\mathrm{MO_2}$–$\mathrm{SiO_2}$, $\mathrm{MO_2}$–$\mathrm{MSi_2}$ |
| II | M–$\mathrm{SiO_2}$, $\mathrm{MO_2}$–$\mathrm{SiO_2}$, $\mathrm{SiO_2}$–$\mathrm{MSi_2}$ |
| III | $\mathrm{O_2}$–$\mathrm{MSi_2}$, $\mathrm{MO_2}$–$\mathrm{MSi_2}$, $\mathrm{SiO_2}$–$\mathrm{MSi_2}$ |
| IV | $\mathrm{MO_2}$–$\mathrm{SiO_2}$, $\mathrm{SiO_2}$–$\mathrm{MSi_2}$, $\mathrm{MO_2}$–$\mathrm{MSi_2}$ |

Only set I joins $\mathrm{MO_2}$ to silicon. It remains to find which energies select each set, and whether all four can occur.

### The energies that select a set

Each crossing of a long and a short line corresponds to a reaction between the two pairs of phases. For set I, write

$$
x\,\mathrm{MO_2}+y\,\mathrm{Si}\longrightarrow p\,\mathrm{MSi_2}+q\,\mathrm{SiO_2}.
$$

Conservation of M gives $x=p$, that of O gives $2x=2q$, and that of Si gives $y=2p+q$. With $x=1$, the coefficients are $p=q=1$ and $y=3$. Products minus reactants gives

$$
\Delta G_{\rm I}=(-c-b)-(-a)=a-b-c .
$$

For set II, write

$$
x\,\mathrm M+y\,\mathrm{SiO_2}\longrightarrow p\,\mathrm{MO_2}+q\,\mathrm{MSi_2}.
$$

The balances are $x=p+q$ for M, $y=2q$ for Si and $2y=2p$ for O. With $q=1$, they give $y=p=2$ and $x=3$, so

$$
3\,\mathrm M+2\,\mathrm{SiO_2}\longrightarrow2\,\mathrm{MO_2}+\mathrm{MSi_2},
$$

$$
\Delta G_{\rm II}=(-2a-c)-(-2b)=2b-2a-c .
$$

For set III, one $\mathrm{MSi_2}$ supplies one M and two Si, which form one $\mathrm{MO_2}$ and two $\mathrm{SiO_2}$. These contain six oxygen atoms, or three $\mathrm{O_2}$ molecules:

$$
\mathrm{MSi_2}+3\,\mathrm{O_2}\longrightarrow\mathrm{MO_2}+2\,\mathrm{SiO_2},
$$

$$
\Delta G_{\rm III}=(-a-2b)-(-c)=c-a-2b .
$$

In all three reactions the long pair is on the left and the short pair on the right. If $\Delta G<0$, the long pair can lower its free energy by reacting, so the long line is absent. If $\Delta G>0$, the short pair can lower its free energy by the reverse reaction, so the short line is absent.

The second case settles the whole diagram. When $\Delta G_{\rm I}>0$, for example, $\mathrm{SiO_2}$–$\mathrm{MSi_2}$ is absent. The table shows that this line is missing from set I alone, so set I must occur. In the same way, a positive $\Delta G_{\rm II}$ selects set II, and a positive $\Delta G_{\rm III}$ selects set III. Two of the quantities cannot be positive together, since they would select two different sets for one diagram. If all three are negative, no long line survives and set IV occurs.

The condition for the line $\mathrm{MO_2}$–Si is therefore

$$
\boxed{a>b+c}.
$$

The metal dioxide must release more free energy on formation than $\mathrm{SiO_2}$ and $\mathrm{MSi_2}$ together.

A four-phase facet contains one element and all three compounds. The reaction among these phases must then have zero energy. The degenerate cases are thus $a=b+c$, $2b=2a+c$ and $c=a+2b$.

### All four sets occur

The hafnium dioxide regime has $\Delta G_{\rm I}=11.5-9.0-2.0=0.5$ eV and gives set I.

The titanium dioxide regime has

$$
\Delta G_{\rm I}=-1.0\ \mathrm{eV},\quad
\Delta G_{\rm II}=-2.5\ \mathrm{eV},\quad
\Delta G_{\rm III}=-26.0\ \mathrm{eV}.
$$

All are negative, so it gives set IV. This set belongs to the six-phase model, not to the real Ti–Si–O system, which also has suboxides and metal-rich silicides. A silicide $\mathrm{M_5Si_3}$ that releases the energy $e$ on formation opens the reaction $7\,\mathrm{MO_2}+8\,\mathrm{MSi_2}\rightarrow3\,\mathrm{M_5Si_3}+7\,\mathrm{SiO_2}$, with $\Delta G=7(a-b)+8c-3e=15.5\ \mathrm{eV}-3e$. The line $\mathrm{MO_2}$–$\mathrm{MSi_2}$ disappears for $e$ above about 5.2 eV, and $\mathrm{Ti_5Si_3}$ releases roughly 6 eV. Extra phases cannot restore the line $\mathrm{MO_2}$–Si, because the reaction to $\mathrm{MSi_2}$ and $\mathrm{SiO_2}$ stays downhill.

Two artificial examples supply the others. With $(a,b,c)=(6.0,9.0,2.0)$ eV, $\Delta G_{\rm II}=18.0-12.0-2.0=4.0$ eV, which gives set II. With $(1.0,1.0,4.0)$ eV, $\Delta G_{\rm III}=4.0-1.0-2.0=1.0$ eV, which gives set III. In set III the silicide coexists with oxygen gas. This requires its formation to release more energy than that of all the oxides it could become. The hafnium dioxide regime is far from this condition: $c$ is 2.0 eV, while $a+2b$ is 29.5 eV.

### What the metal test can tell

The condition $a>b+c$ implies $a>b$, so the metal test is necessary. It is not sufficient: it wrongly predicts the line $\mathrm{MO_2}$–Si when

$$
b<a<b+c .
$$

It also wrongly predicts the line M–$\mathrm{SiO_2}$ when $b-c/2<a<b$, because that line requires $\Delta G_{\rm II}>0$.

Hold $b$ and $c$ fixed, with $c<2b$ so that set III cannot occur, and let $a$ increase. The condition for set II can be written $a<b-c/2$. The diagram therefore passes from set II to set IV at $a=b-c/2$, and from set IV to set I at $a=b+c$. Since $c<2b$, the lower boundary is positive, so all three sets occur in the sequence.

For $b=9.0$ eV and $c=1.5$ eV, the boundaries are 8.25 and 10.5 eV. The titanium dioxide value, 9.5 eV, lies between them. The width of this interval is

$$
(b+c)-\left(b-\frac c2\right)=\frac{3c}{2}.
$$

It closes as $c\to0$. The two-diagram answer of the tempting solution is thus the limit of a silicide with negligible formation energy.

## How safe is the hafnium dioxide verdict?

The margin of 0.5 eV is small beside the energies whose difference it is. If $a$, $b$ and $c$ were each uncertain by 0.25 eV, it could lie anywhere from $-0.25$ to $1.25$ eV. The verdict therefore holds for the numbers given; for a real material it needs more accurate free energies. With the same uncertainty, $a-b-c$ for the titanium dioxide regime stays negative. The following estimates use rough inputs, and the given $a$, $b$ and $c$ are taken to hold at 300 K.

**Heating.** Forming either dioxide consumes one $\mathrm{O_2}$ molecule. With an entropy loss of 0.0019 eV/K for each, heating to 1300 K lowers both $a$ and $b$ by 1.9 eV. This large shift cancels in $a-b-c$. The entropy change of the solids remains. If the reaction gains $2k$, with $k$ the Boltzmann constant, the margin falls by $2k\times1000$ K. Since $kT=0.112$ eV at 1300 K, this is

$$
2(0.112\ \mathrm{eV})\frac{1000}{1300}=0.17\ \mathrm{eV}.
$$

**A silicate.** Suppose that $\mathrm{MO_2}$ and $\mathrm{SiO_2}$ combine into $\mathrm{MSiO_4}$ and release a further energy $s$. The oxide can then react by

$$
2\,\mathrm{MO_2}+3\,\mathrm{Si}\longrightarrow\mathrm{MSiO_4}+\mathrm{MSi_2},
$$

$$
\Delta G=-(a+b+s)-c+2a=a-b-c-s .
$$

A gain $s=0.2$ eV lowers the margin to 0.3 eV.

**Interfaces.** In a film 2.0 nm thick, with 0.035 nm³ per $\mathrm{MO_2}$, let the reaction lower the interface energy by 1.0 J/m². If the whole film must react to gain this energy, multiplying by the volume per formula unit and dividing by the thickness gives 0.11 eV per $\mathrm{MO_2}$. If only a layer at the interface reacts and gains the same energy, the thickness of that layer replaces 2.0 nm. Below about 0.44 nm the gain per $\mathrm{MO_2}$ then exceeds the 0.5 eV margin by itself.

With the whole film reacting, each effect alone leaves the margin positive. Together they do not. The silicate reaction consumes two $\mathrm{MO_2}$, so the interface term counts twice. If the same entropy gain is assumed for this reaction,

$$
0.50-0.20-0.17-2(0.11)\approx-0.09\ \mathrm{eV}.
$$

The six-phase model places this film in set I, but the rough parameters do not guarantee that a thin, hot film stays there.

**Loss of gas.** Silicon monoxide offers another route:

$$
\mathrm{MO_2+4Si\longrightarrow MSi_2+2SiO}.
$$

Take 2.1 eV as the free energy released on forming one SiO molecule at 1300 K and $p_0=1$ bar, and keep $c$ unchanged. Then

$$
\Delta G^\circ=(11.5-1.9)-2.0-2(2.1)=3.4\ \mathrm{eV}.
$$

For an ideal gas at partial pressure $p$, the two SiO molecules add $2kT\ln(p/p_0)$. Setting the total to zero gives

$$
p=p_0\exp\left(-\frac{\Delta G^\circ}{2kT}\right)\approx2\times10^{-4}\ \mathrm{Torr}.
$$

Below this partial pressure of SiO the reaction is downhill, even though the reaction to solid products still has a margin of 0.5 eV if the entropy change of the solids is neglected. The threshold is itself rough: an error of 0.5 eV in $\Delta G^\circ$ changes it by a factor of about nine.

The chosen energies, the 2 nm thickness and the 1300 K anneal are meant to represent gate films on silicon, not a particular measured stack. Real processing breaks the assumption of a closed system with six bulk phases. Here the solid-state corrections could move the margin from $+0.5$ to about $-0.1$ eV, and pumping away SiO could remove the tie line by itself. Excess oxygen can also grow $\mathrm{SiO_2}$ at the silicon surface without any reaction between $\mathrm{MO_2}$ and Si. Finally, the sign of a free-energy change says whether a reaction is allowed, not how fast it proceeds. A film outside set I may persist if its reaction is slow.

Numbers in the example were calculated in double precision.
